**Nonparabolic ground level of a 5 nm GaAs well**

The program tests $E=[\sqrt{1+4a\varepsilon}-1]/(2a)$ for a well whose conduction envelope vanishes at the walls. Here $\varepsilon=\hbar^2\pi^2/(2mL^2)$ is the parabolic level, $m$ the band-edge mass, $L$ the width and $a$ the nonparabolicity. It asserts that the two lowest conduction levels from a grid diagonalization of the two-band equations agree with this formula. It also asserts the velocity mass $m(1+2aE)$ by numerical differentiation, the confinement mass $m(1+aE)$ from the grid level, and the series in $\varepsilon$ at a small energy. Root finding confirms that raising only the conduction edge reproduces the hard-wall level, while moving both band edges equally far gives a much lower one. The output shows 224.5 meV for the parabolic band and 199.1 meV for the nonparabolic one. With a rough AlGaAs barrier and nonparabolicity in both materials the level drops to 79.1 meV, a value also checked on the grid. Constant masses give 78.1 meV for the same barrier, so here nonparabolicity raises the level slightly instead of lowering it.

## Verification by program

```python
# Result under test: for a hard-wall well of width L, the dispersion
#   E (1 + a E) = hbar^2 k^2 / (2 m)
# gives the ground level E = (sqrt(1 + 4 a eps) - 1) / (2 a),
#   eps = hbar^2 pi^2 / (2 m L^2)  (the parabolic level),
# provided that the conduction envelope f vanishes at the walls.
# Independent road: the two-band equations
#   E f = Vc f - P g',   E g = Vv g + P f'
# with f, g the conduction and valence envelopes, Vc, Vv the band edges,
# G = 1/a the model gap and P^2 = G hbar^2 / (2 m).
# Units: eV, nm, electron masses. Energies count from the GaAs edge.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
mass, width, a = 0.067, 5.0, 0.64
gap = 1 / a
P = np.sqrt(gap * HB / mass)


def parabolic(m=mass, L=width, n=1):
    return HB * (n * np.pi / L)**2 / m


def level(m=mass, L=width, alpha=a, n=1):
    eps = parabolic(m, L, n)
    return (np.sqrt(1 + 4 * alpha * eps) - 1) / (2 * alpha)


def grid_levels(vc_nodes, vv_cells, step):
    """Two-band levels; f on inner nodes (zero at the ends), g on cells."""
    cells = len(vv_cells)
    D = np.zeros((cells, cells - 1))
    i = np.arange(cells - 1)
    D[i, i] = 1 / step
    D[i + 1, i] = -1 / step
    H = np.block([[np.diag(vc_nodes), P * D.T],
                  [P * D, np.diag(vv_cells)]])
    values = np.linalg.eigvalsh(H)
    return values[values > -gap / 2]


def band_energy(k):
    """Conduction energy of the bulk two-band matrix."""
    return np.linalg.eigvalsh([[0, P * k], [P * k, -gap]])[-1]


def finite_level(barrier, m_well, m_barrier, upper):
    """Lowest even state; f and f'/m(E) continuous at the interfaces."""
    def mismatch(E):
        mw, mb = m_well(E), m_barrier(E)
        k = np.sqrt(E * mw / HB)
        kappa = np.sqrt((barrier - E) * mb / HB)
        half = k * width / 2
        return k * np.sin(half) / mw - kappa * np.cos(half) / mb
    return brentq(mismatch, 1e-9, upper, xtol=1e-13)


eps, E1 = parabolic(), level()
assert abs(1000 * eps - 224) < 0.5 and abs(1000 * E1 - 199) < 0.5

# Hard walls: diagonalization against the closed formula, two levels.
# Tolerances cover the second-order discretization error.
N = 200
hard = grid_levels(np.zeros(N - 1), np.full(N, -gap), width / N)
assert abs(hard[0] - E1) < 1e-5
assert abs(hard[1] - level(n=2)) < 1e-4

# Velocity mass hbar k / v from numerical differentiation.
k1, dk = np.pi / width, 1e-4
slope = (band_energy(k1 + dk) - band_energy(k1 - dk)) / (2 * dk)
velocity_mass = 2 * HB * k1 / slope
assert abs(velocity_mass - mass * (1 + 2 * a * E1)) < 1e-6
confinement_mass = HB * k1**2 / hard[0]
assert abs(confinement_mass - mass * (1 + a * E1)) < 1e-5
wrong_level = parabolic(m=velocity_mass)
assert wrong_level < E1

# Series in eps, checked at a small energy against the matrix.
def series(e, terms):
    return sum([e, -a * e**2, 2 * a**2 * e**3][:terms])

small = 0.01
k_small = np.sqrt(small * mass / HB)
assert abs(band_energy(k_small) - series(small, 3)) < 2e-8
assert series(eps, 2) < E1 < series(eps, 3)

# Meaning of a hard wall: raise only the conduction edge, or both edges.
def well_mass(E):
    return mass * (1 + E / gap)

def barrier_mass(valence_step):
    return lambda E: mass * (E + gap + valence_step) / gap

huge = 1e10
one_edge = finite_level(huge, well_mass, barrier_mass(0.13), E1)
both_edges = finite_level(huge, well_mass, barrier_mass(huge), E1)
assert abs(one_edge - E1) < 1e-5
assert both_edges < E1 - 0.02

# Finite barrier with rough offsets for about 30 percent aluminium.
dc, dv = 0.25, 0.13
edge_mass = barrier_mass(dv)(dc)
finite_full = finite_level(dc, well_mass, barrier_mass(dv), E1)
finite_par = finite_level(dc, lambda E: mass, lambda E: edge_mass, eps)
finite_well = finite_level(dc, well_mass, lambda E: edge_mass, E1)
cells, left, right, step = 500, 200, 300, 0.05
node = np.arange(1, cells)
vc = np.where((node > left) & (node < right), 0.0, dc)
vc[(node == left) | (node == right)] = dc / 2
cell = np.arange(cells)
vv = np.where((cell >= left) & (cell < right), -gap, -gap - dv)
finite_grid = grid_levels(vc, vv, step)[0]
assert abs(finite_grid - finite_full) < 2e-4
assert finite_well < finite_par < finite_full < E1

# Three-band matrix with the spin-orbit split band (rough gap, splitting);
# its coupling is fixed by the same band-edge mass.
Eg, so = 1.52, 0.34
P3 = np.sqrt(3 * HB / mass / (2 / Eg + 1 / (Eg + so)))
c1, c2 = P3 * k1 * np.sqrt(2 / 3), P3 * k1 * np.sqrt(1 / 3)
three_band = np.linalg.eigvalsh(
    [[0, c1, c2], [c1, -Eg, 0], [c2, 0, -Eg - so]])[-1]
assert abs(three_band - E1) < 0.002

monolayer, warm_mass, L_edge, T = 0.283, 0.063, 0.29, 300.0
thicker = level(L=width + monolayer)
warm = level(m=warm_mass)
kT = const.k * T / const.e
assert thicker < E1 < warm and E1 < L_edge


def show(label, value, unit="meV", digits=1):
    scale = 1000 if unit == "meV" else 1
    print(f"{label}: {scale * value:.{digits}f} {unit}")


show("well width", width, "nm")
show("band-edge mass", mass, "m_e", 3)
show("nonparabolicity a", a, "1/eV", 2)
show("hbar^2/(2 m_e)", HB, "eV nm^2", 6)
show("wave vector pi/L", k1, "1/nm", 4)
show("model gap 1/a", gap, "eV", 4)
show("two-band coupling P", P, "eV nm", 4)
show("parabolic level eps", eps, digits=2)
show("product 4 a eps", 4 * a * eps, "(no unit)", 4)
show("square root", np.sqrt(1 + 4 * a * eps), "(no unit)", 4)
show("nonparabolic level E", E1, digits=2)
show("same from grid diagonalization", hard[0], digits=2)
show("lowering eps - E", eps - E1, digits=2)
show("relative lowering", 100 * (eps - E1) / eps, "percent")
show("product a E", a * E1, "(no unit)", 4)
show("negative root", -gap - E1, "eV", 4)
show("confinement mass", confinement_mass, "m_e", 4)
show("velocity mass", velocity_mass, "m_e", 4)
show("wrong level from velocity mass", wrong_level)
show("series, one correction", series(eps, 2))
show("series, two corrections", series(eps, 3))
show("wall: only conduction edge raised", one_edge)
show("wall: both edges moved equally far", both_edges)
show("rough conduction offset", dc, digits=0)
show("rough valence offset", dv, digits=0)
show("barrier band-edge mass", edge_mass, "m_e", 4)
show("finite barrier, parabolic", finite_par)
show("finite barrier, nonparabolic well only", finite_well)
show("finite barrier, nonparabolic both", finite_full)
show("same from grid diagonalization", finite_grid)
show("hard-wall E minus finite-barrier level", E1 - finite_full)
show("rough monolayer thickness", monolayer, "nm", 3)
show("level with one more monolayer", thicker)
show("rough mass at 300 K", warm_mass, "m_e", 3)
show("level with that mass", warm)
show("level with a smaller by 0.1/eV", level(alpha=a - 0.1))
show("level with a larger by 0.1/eV", level(alpha=a + 0.1))
show("rough gap for three bands", Eg, "eV", 2)
show("rough spin-orbit splitting", so, "eV", 2)
show("three-band level", three_band)
show("rough L-valley edge", L_edge, digits=0)
show("L edge minus E", L_edge - E1)
show("thermal energy at 300 K", kT)
print("all assertions hold")
```

Printed output:

```
well width: 5.0 nm
band-edge mass: 0.067 m_e
nonparabolicity a: 0.64 1/eV
hbar^2/(2 m_e): 0.038100 eV nm^2
wave vector pi/L: 0.6283 1/nm
model gap 1/a: 1.5625 eV
two-band coupling P: 0.9426 eV nm
parabolic level eps: 224.50 meV
product 4 a eps: 0.5747 (no unit)
square root: 1.2549 (no unit)
nonparabolic level E: 199.12 meV
same from grid diagonalization: 199.12 meV
lowering eps - E: 25.38 meV
relative lowering: 11.3 percent
product a E: 0.1274 (no unit)
negative root: -1.7616 eV
confinement mass: 0.0755 m_e
velocity mass: 0.0841 m_e
wrong level from velocity mass: 178.9 meV
series, one correction: 192.2 meV
series, two corrections: 201.5 meV
wall: only conduction edge raised: 199.1 meV
wall: both edges moved equally far: 139.4 meV
rough conduction offset: 250 meV
rough valence offset: 130 meV
barrier band-edge mass: 0.0833 m_e
finite barrier, parabolic: 78.1 meV
finite barrier, nonparabolic well only: 77.0 meV
finite barrier, nonparabolic both: 79.1 meV
same from grid diagonalization: 79.1 meV
hard-wall E minus finite-barrier level: 120.0 meV
rough monolayer thickness: 0.283 nm
level with one more monolayer: 180.3 meV
rough mass at 300 K: 0.063 m_e
level with that mass: 210.4 meV
level with a smaller by 0.1/eV: 202.4 meV
level with a larger by 0.1/eV: 196.1 meV
rough gap for three bands: 1.52 eV
rough spin-orbit splitting: 0.34 eV
three-band level: 199.7 meV
rough L-valley edge: 290 meV
L edge minus E: 90.9 meV
thermal energy at 300 K: 25.9 meV
all assertions hold
```
